# Percent Buried Volume of One Atom in a Metal-Centred Probe Sphere

## The common volume of atom and probe

When a metal complex used as a precursor reacts with a partner at its metal centre, the partner has to come close to the metal. It may be a surface site, a second reagent or another precursor molecule. The ligands already occupy part of the space around the metal, and a partner cannot take up space that is filled. A simple steric measure follows from this picture. Draw a sphere around the metal, large enough to represent its near surroundings, and ask what percentage of that sphere the ligand fills. The elementary form of the question concerns a single ligand atom: how much of the sphere does one atom occupy, given its size and its distance from the metal?

### Definitions and conventions

The sphere around the metal is called the probe sphere. Its radius is $R>0$ and its centre is the metal nucleus $M$. The ligand atom is represented by a hard sphere of radius $r>0$ about its nucleus $A$, and the distance between $M$ and $A$ is $d\ge 0$. "Hard" means that a point counts as occupied if it lies within $r$ of $A$ and as free otherwise; there is no gradual boundary. The metal's own volume is not counted as occupied. Lengths are given in angstrom, the natural unit for steric radii.

Let $V$ be the volume of the region that belongs to both solid spheres. The percent buried volume of the atom is

$$B=100\,\frac{V}{V_{\rm p}},\qquad V_{\rm p}=\frac{4\pi R^3}{3}. \tag{1}$$

Since $V$ is a part of the probe, $0\le B\le 100$. The direction from metal to atom does not matter, because the probe looks the same from every direction. Hence $B$ depends on $R$, $r$ and $d$ alone.

Two combinations of the radii will recur:

$$s=R+r,\qquad m=R-r. \tag{2}$$

The sum $s$ is positive. The difference $m$ is positive if the probe is the larger sphere and negative if the atom is. Because both radii are positive, $|m|<s$. The distance $d$ therefore falls into one of three ranges: $d\ge s$, $|m|<d<s$, or $d\le |m|$.

### Separated spheres

Suppose that a point $P$ lies in both solid spheres. Then $|MP|\le R$ and $|PA|\le r$, and the triangle inequality gives

$$d=|MA|\le |MP|+|PA|\le R+r=s. \tag{3}$$

If $d>s$, no such point exists. If $d=s$, both inequalities in (3) must be equalities, so $P$ lies on the segment $MA$ at distance $R$ from $M$. This is a single point of contact, and it has no volume. Therefore

$$V=0\qquad\text{for } d\ge s. \tag{4}$$

### One sphere inside the other

Suppose next that $r\le R$ and $d\le R-r$. For any point $P$ of the atomic sphere,

$$|MP|\le |MA|+|AP|\le d+r\le R. \tag{5}$$

Every point of the atom lies in the probe, and the common region is the whole atomic sphere. If instead $r>R$ and $d\le r-R$, the same argument with the two spheres exchanged shows that every point of the probe lies in the atom. The common region is then the whole probe. Both statements are contained in

$$V=\frac{4\pi}{3}\,[\min(r,R)]^3\qquad\text{for } d\le |m|. \tag{6}$$

This includes $d=0$, where the spheres are concentric. Within the range of (6), moving the atom does not change $V$: the smaller sphere stays entirely inside the larger one.

### Partial overlap: slicing the common region

There remains the range $|m|<d<s$, in which $d$ is strictly positive. Put $M$ at the origin and $A$ at $x=d$ on the $x$ axis. A plane perpendicular to this axis at position $x$ cuts each sphere in a disc, if it cuts it at all, and both discs are centred on the axis. By Pythagoras, their squared radii are

$$q_{\rm p}(x)=R^2-x^2,\qquad q_{\rm a}(x)=r^2-(x-d)^2 \tag{7}$$

for probe and atom. A negative value means that the plane misses the sphere. Since the discs are concentric, their common part is the smaller disc. To find which one is smaller, subtract:

$$\begin{aligned} q_{\rm p}(x)-q_{\rm a}(x)&=R^2-x^2-r^2+x^2-2dx+d^2\\ &=d^2+R^2-r^2-2dx. \end{aligned} \tag{8}$$

The quadratic terms have cancelled, so the difference changes sign once, at

$$x_0=\frac{d^2+R^2-r^2}{2d}. \tag{9}$$

In terms of $x_0$, equation (8) reads $q_{\rm p}-q_{\rm a}=2d(x_0-x)$. To the left of the plane $x=x_0$ the atom has the smaller disc; to the right the probe has it. In the plane itself the discs coincide, and their common edge is the circle in which the two surfaces cross.

### Where the dividing plane lies

The integration limits depend on whether the plane $x=x_0$ really cuts both spheres. Four lengths decide this. The first is the distance from the plane to the far right end of the probe, at $x=R$:

$$\begin{aligned} h_{\rm p}=R-x_0&=\frac{2dR-d^2-R^2+r^2}{2d}=\frac{r^2-(d-R)^2}{2d}\\ &=\frac{(r-d+R)(r+d-R)}{2d}=\frac{(s-d)(d-m)}{2d}. \end{aligned} \tag{10}$$

The second is the distance from the left end of the atom, at $x=d-r$, to the plane:

$$\begin{aligned} h_{\rm a}=x_0-(d-r)&=\frac{R^2-r^2-d^2+2dr}{2d}=\frac{R^2-(d-r)^2}{2d}\\ &=\frac{(R-d+r)(R+d-r)}{2d}=\frac{(s-d)(d+m)}{2d}. \end{aligned} \tag{11}$$

The other two are the distances from the plane to the opposite ends of the same spheres:

$$R+x_0=\frac{(R+d)^2-r^2}{2d}=\frac{(d+m)(d+s)}{2d}, \tag{12}$$

$$d+r-x_0=\frac{(d+r)^2-R^2}{2d}=\frac{(d-m)(d+s)}{2d}. \tag{13}$$

In the range $|m|<d<s$ the factors $s-d$, $d-m$, $d+m$ and $d+s$ are all positive. All four lengths are therefore positive, and the plane passes through the interior of both spheres.

Nothing in this argument places the plane between the two centres. By (9), $x_0>d$ if $R^2-r^2>d^2$, so that the plane lies beyond the centre of the atom. Likewise $x_0<0$ if $r^2-R^2>d^2$, and the plane then lies on the far side of the metal. These situations need no separate treatment, because the slices are described by (7) in every case.

### The volume integral

For $x<x_0$ the common slice is the atom's disc. It exists from the left end of the atom, $x=d-r$, up to the plane. For $x>x_0$ the common slice is the probe's disc, which exists from the plane to $x=R$. Since a disc of squared radius $q$ has area $\pi q$,

$$V=\pi\int_{d-r}^{x_0}\left[r^2-(x-d)^2\right]dx+\pi\int_{x_0}^{R}\left(R^2-x^2\right)dx. \tag{14}$$

The common region is a lens made of two spherical caps joined at the plane. The left cap is cut from the atom and has height $h_{\rm a}$; the right cap is cut from the probe and has height $h_{\rm p}$.

In the first integral, measure depth from the left end of the atom by $u=x-d+r$. Then $x-d=u-r$, the limits become $0$ and $h_{\rm a}$, and

$$\begin{aligned} \int_{d-r}^{x_0}\left[r^2-(x-d)^2\right]dx&=\int_0^{h_{\rm a}}(2ru-u^2)\,du\\ &=r h_{\rm a}^2-\frac{h_{\rm a}^3}{3}. \end{aligned} \tag{15}$$

In the second integral, put $u=R-x$, the depth from the right end of the probe. The sign from $dx=-du$ is absorbed by exchanging the limits, and $R^2-(R-u)^2=2Ru-u^2$. The integral is $Rh_{\rm p}^2-h_{\rm p}^3/3$. Hence

$$V=\frac{\pi h_{\rm a}^2(3r-h_{\rm a})}{3}+\frac{\pi h_{\rm p}^2(3R-h_{\rm p})}{3}. \tag{16}$$

The cap expression also confirms the probe volume in (1). A cap of height $2R$ is the complete sphere, and $\pi(2R)^2(3R-2R)/3=4\pi R^3/3$.

### Reducing the two caps to one expression

Equation (16) can be used as it stands, but the dependence on distance is easier to see when the heights are eliminated. Write $\delta=s-d$ for the depth of overlap. Equations (10) and (11) become

$$h_{\rm a}=\frac{\delta(d+m)}{2d},\qquad h_{\rm p}=\frac{\delta(d-m)}{2d}. \tag{17}$$

Their sum is $\delta$, as it should be: the thickness of the lens along the axis is the depth of overlap.

Collect the quadratic and cubic terms of (16):

$$V=\frac{\pi}{3}\left[3\left(rh_{\rm a}^2+Rh_{\rm p}^2\right)-\left(h_{\rm a}^3+h_{\rm p}^3\right)\right]. \tag{18}$$

For the quadratic part, use $r=(s-m)/2$ and $R=(s+m)/2$, which follow from (2):

$$rh_{\rm a}^2+Rh_{\rm p}^2=\frac{\delta^2}{4d^2}\left[\frac{s-m}{2}(d+m)^2+\frac{s+m}{2}(d-m)^2\right]. \tag{19}$$

The terms with $s$ contain the sum of the squares, $2d^2+2m^2$. The terms with $m$ contain minus their difference, $-4dm$. The bracket is therefore $s(d^2+m^2)-2dm^2$, and

$$rh_{\rm a}^2+Rh_{\rm p}^2=\frac{\delta^2}{4d^2}\left[s(d^2+m^2)-2dm^2\right]. \tag{20}$$

In the cubic part the odd powers of $m$ cancel:

$$\begin{aligned} h_{\rm a}^3+h_{\rm p}^3&=\frac{\delta^3}{8d^3}\left[(d+m)^3+(d-m)^3\right]\\ &=\frac{\delta^3}{8d^3}(2d^3+6dm^2)=\frac{\delta^3}{4d^2}(d^2+3m^2). \end{aligned} \tag{21}$$

Insert (20) and (21) into (18), take out $\delta^2/(4d^2)$, and replace the remaining factor $\delta$ by $s-d$:

$$V=\frac{\pi\delta^2}{12d^2}\left[3s(d^2+m^2)-6dm^2-(s-d)(d^2+3m^2)\right]. \tag{22}$$

The last product is $sd^2+3sm^2-d^3-3dm^2$. Subtracting it leaves

$$\begin{aligned} &3sd^2+3sm^2-6dm^2-sd^2-3sm^2+d^3+3dm^2\\ &\qquad=d^3+2sd^2-3dm^2=d\,(d^2+2ds-3m^2). \end{aligned} \tag{23}$$

One factor $d$ cancels against the denominator of (22). The common volume is

$$V=\frac{\pi(s-d)^2(d^2+2ds-3m^2)}{12d}\qquad\text{for } |m|<d<s. \tag{24}$$

The result is positive in its range, as a volume must be: $d^2>m^2$ and $ds>m^2$, so the second bracket exceeds $m^2+2m^2-3m^2=0$. It is also unchanged when $R$ and $r$ are exchanged, since $s$ stays the same and $m$ enters only as $m^2$. The common volume cannot depend on which sphere is called the atom. The percentage in (1) lacks this symmetry, because it is referred to the probe.

### A lens in numbers

Take a probe radius of $R=3.5$ Å together with the round values $r=2.0$ Å and $d=2.5$ Å. Then $s=5.5$ Å and $m=1.5$ Å, and $1.5<2.5<5.5$ places the atom in the range of partial overlap. The dividing plane lies at

$$x_0=\frac{6.25+12.25-4.00}{5.0}\ \text{Å}=2.9\ \text{Å}. \tag{25}$$

This is beyond the atom's centre at 2.5 Å. The atom's cap has height $h_{\rm a}=2.9-2.5+2.0=2.4$ Å, which is more than the radius, so more than half of the atom lies to the left of the plane. The probe's cap has height $h_{\rm p}=3.5-2.9=0.6$ Å. From (16),

$$\begin{aligned} V&=\frac{\pi(2.4)^2(6.0-2.4)}{3}+\frac{\pi(0.6)^2(10.5-0.6)}{3}\\ &=21.715+3.732=25.447, \end{aligned} \tag{26}$$

in Å$^3$, or 171.72 bohr$^3$. The reduced form (24) gives the same value from $\pi(3.0)^2(6.25+27.5-6.75)/30=8.1\pi$. The extra digits serve to follow the arithmetic; hard spheres with round radii do not justify that precision in a steric comparison.

## The percentage, its sensitivity and its limits

The probe of radius $R$ is centred on the metal, and the atom of radius $r$ is centred at distance $d$ from it. As before, $s=R+r$ and $m=R-r$. The common volume $V$ is zero for $d\ge s$, by (4), and equals the volume of the smaller sphere for $d\le|m|$, by (6). In between it is the lens volume (24). The lens is divided by a plane at $x_0$, given by (9), into an atomic cap of height $h_{\rm a}$ and a probe cap of height $h_{\rm p}$.

### The three-case result

Division of (24) by the probe volume means multiplication by $3/(4\pi R^3)$. The numerical factor becomes $3/(4\cdot12)=1/16$. With the other two cases,

$$B=\begin{cases} 0, & d\ge s,\\[4pt] \dfrac{100\,(s-d)^2(d^2+2ds-3m^2)}{16\,d\,R^3}, & |m|<d<s,\\[10pt] 100\left[\dfrac{\min(r,R)}{R}\right]^3, & d\le |m|. \end{cases} \tag{27}$$

The last line is $100(r/R)^3$ when the atom lies inside the probe and 100 when the probe lies inside the atom. For a contained atom, $B$ falls as $R^{-3}$ when the probe is enlarged, because the same atom is compared with a larger reference volume. Values of $B$ can therefore be compared directly only if they refer to the same probe radius.

### The same result from shells around the metal

A second derivation divides the probe into thin spherical shells centred on the metal. It shows how the buried volume is distributed over distance from the metal, and it does not use the dividing plane.

Consider a shell of radius $t$ and a point on it whose direction makes the angle $\theta$ with the line $MA$. By the law of cosines, the squared distance of this point from the atom's centre is $t^2+d^2-2td\cos\theta$. The point is covered if this is at most $r^2$, that is, if

$$\cos\theta\ge c(t)=\frac{t^2+d^2-r^2}{2td}. \tag{28}$$

When $-1\le c\le 1$, the covered part of the shell is a spherical cap with the fraction $(1-c)/2$ of the total area $4\pi t^2$. The covered area is

$$\begin{aligned} 2\pi t^2(1-c)&=\frac{\pi t}{d}\left(2td-t^2-d^2+r^2\right)\\ &=\frac{\pi t}{d}\left[r^2-(t-d)^2\right]. \end{aligned} \tag{29}$$

The condition $-1\le c\le1$ holds for $|d-r|\le t\le d+r$. In the partial case $R<d+r$, so the upper limit of the integration over $t$ is $R$.

If $d\ge r$, shells with $t<d-r$ are not covered at all, and the integration starts at $d-r$. If $d<r$, the atom covers the metal nucleus, and all shells with $t<r-d$ are covered completely. They contribute a full sphere of volume $4\pi(r-d)^3/3$. This contribution is reproduced if (29) is formally integrated from the negative value $d-r$ to $r-d$. The integrand is $(\pi/d)[t(r^2-d^2)-t^3+2dt^2]$; its odd terms integrate to zero, and

$$\frac{\pi}{d}\int_{-(r-d)}^{r-d}2d\,t^2\,dt=\frac{4\pi(r-d)^3}{3}. \tag{30}$$

One integral thus serves for both situations:

$$V=\frac{\pi}{d}\int_{d-r}^{R}t\left[r^2-(t-d)^2\right]dt. \tag{31}$$

Substitute $t=d-r+u$, with $u$ running from $0$ to $\delta=s-d$. The bracket becomes $2ru-u^2$. Multiplying out and integrating gives

$$\begin{aligned} V&=\frac{\pi}{d}\int_0^{\delta}(d-r+u)(2ru-u^2)\,du\\ &=\frac{\pi}{d}\left[(d-r)\left(r\delta^2-\frac{\delta^3}{3}\right)+\frac{2r\delta^3}{3}-\frac{\delta^4}{4}\right]\\ &=\frac{\pi\delta^2}{12d}\left[4d(3r-\delta)-3(2r-\delta)^2\right]. \end{aligned} \tag{32}$$

In the last step, the terms without $d$ are $-12r^2+12r\delta-3\delta^2=-3(2r-\delta)^2$. Now $3r-\delta=d+2r-R$ and $2r-\delta=d-m$, so the bracket is

$$4d^2+8dr-4dR-3d^2+6dm-3m^2=d^2+2ds-3m^2, \tag{33}$$

where $6dm=6dR-6dr$ was used. This is (24) again.

Numerical integration over shells was also used to test (27) on 600 random geometries: 233 separated, 254 partly overlapping and 113 contained. The largest difference in $B$ was $8.5\times10^{-14}$ percentage points.

### Response to distance and radius

How strongly does $B$ change when the bond to the metal lengthens? Differentiate the slice integral (14) with respect to $d$ at fixed radii. The limit $x_0$ moves, but its contributions from the two integrals are $\pi q_{\rm a}(x_0)\,dx_0/dd$ and $-\pi q_{\rm p}(x_0)\,dx_0/dd$. They cancel because the discs coincide at the plane. The lower limit $d-r$ contributes nothing, because the atom's disc has zero area there. Only the explicit dependence of the first integrand remains:

$$\begin{aligned} \frac{dV}{dd}&=\pi\int_{d-r}^{x_0}2(x-d)\,dx=\pi\left[(x_0-d)^2-r^2\right]=-\pi a^2,\\ a^2&=r^2-(x_0-d)^2=R^2-x_0^2. \end{aligned} \tag{34}$$

Here $a$ is the radius of the circle in which the surfaces cross. With (1),

$$\frac{dB}{dd}=-\frac{75\,a^2}{R^3}. \tag{35}$$

Moving the atom outwards lowers $B$ throughout the partial range, at a rate proportional to the area of the dividing disc. Since $a^2=(R-x_0)(R+x_0)$, equations (10) and (12) give

$$a^2=\frac{(s^2-d^2)(d^2-m^2)}{4d^2}=\frac14\left(s^2+m^2-d^2-\frac{s^2m^2}{d^2}\right). \tag{36}$$

For $m\ne0$ the disc is largest where the derivative of the bracket, $-2d+2s^2m^2/d^3$, vanishes. This happens at $d^2=s|m|=|R^2-r^2|$. There $a^2=(s-|m|)^2/4=[\min(r,R)]^2$: the plane passes through the centre of the smaller sphere, and $B$ changes most rapidly with distance.

The choice of atomic radius matters as well. Differentiating (14) with respect to $r$ again leaves only the explicit dependence of the first integrand, which is $2r$:

$$\frac{\partial V}{\partial r}=2\pi r h_{\rm a},\qquad \frac{\partial B}{\partial r}=\frac{150\,r h_{\rm a}}{R^3}. \tag{37}$$

The ratio of the two sensitivities is $2rh_{\rm a}/a^2$. A table of steric values therefore has to state its atomic radii as well as its probe radius.

### How the cases join

At outer contact, $d$ tends to $s$, and the second bracket of (27) tends to $3(s^2-m^2)=12Rr$. To leading order in the small overlap depth $\delta=s-d$,

$$B\simeq\frac{75\,r\,\delta^2}{R^2 s}. \tag{38}$$

An atom that only just reaches into the probe contributes quadratically in its depth. Small errors in distance near this contact hence change $B$ by only a small number of percentage points. The relative change can still be large, because $B$ itself is close to zero there.

At the inner boundary, $d=|m|$, one has $s-|m|=2\min(r,R)$, and the second bracket becomes $2|m|(s-|m|)=4|m|\min(r,R)$. The middle line of (27) then gives $100[\min(r,R)/R]^3$, in agreement with the last line. Just outside, put $d=|m|+\varepsilon$, where $\varepsilon>0$ is much smaller than $|m|$ and than both radii. From (36), with $s^2-m^2=4Rr$ and $d^2-m^2\simeq2|m|\varepsilon$, the disc has $a^2\simeq2Rr\varepsilon/|m|$. Integrating (35) from the boundary gives

$$B(|m|)-B(|m|+\varepsilon)\simeq\frac{75\,r\,\varepsilon^2}{R^2|m|}. \tag{39}$$

For unequal radii, then, both the value and the slope of $B$ are continuous at the two joins. The second derivative jumps, since it is zero on one side of each join and finite on the other.

Equal radii are the exception. With $m=0$ the contained range shrinks to the point $d=0$, and (27) becomes

$$B=\frac{100(2R-d)^2(d+4R)}{16R^3}=100\left(1-\frac{3d}{4R}+\frac{d^3}{16R^3}\right). \tag{40}$$

The slope starts at $-75/R$, not at zero. For $R=3.5$ Å this is $-21.4$ percentage points per Å. There is no contained interval in which the smaller sphere could move without emerging.

### Why the case distinction cannot be dropped

At positive distances beyond either join, the middle line of (27) still yields finite numbers, but they are wrong. The reason can be read from (36), which continues the derivative (35) algebraically to all $d>0$. For $d>s$, and for $0<d<|m|$, $a^2$ is negative: the surfaces do not cross in a real circle. The slope of the expression is then positive, whereas the true slope is zero. Beyond outer contact the expression rises from zero again, and inside the contained range it falls as the atom moves inwards. For $m\ne0$ it even tends to $-\infty$ as $d\to0$, through the term $-3m^2/d$.

With $R=3.5$ Å and $r=2.0$ Å, the lens expression gives 0.579 % at $d=6.0$ Å, where the true value is zero. At $d=1.0$ Å it gives 15.497 % in place of 18.659 %.

### Worked example

Keep $R=3.5$ Å and $r=2.0$ Å, so that the boundaries are at 1.5 and 5.5 Å. The distances below are chosen to show the geometry and do not represent particular bonds.

At $d=6.0$ Å the spheres are separated and $B=0$. At $d=1.0$ Å the atom is contained, and $B=100(2.0/3.5)^3=18.659$ %. At $d=2.5$ Å the lens volume (26) and the probe volume of 179.594 Å$^3$ give

$$B=100\times\frac{25.447}{179.594}=14.169\ \%. \tag{41}$$

Counting grid points that lie in both spheres gives 14.17 %. For a steric comparison, 14 % is an adequate statement.

The crossing circle has $a^2=12.25-8.41=3.84$ Å$^2$. By (35), the slope is $-75\times3.84/42.875=-6.717$ percentage points per Å. Shortening the distance by 0.1 Å should raise $B$ to about 14.841 %; the full expression gives 14.832 %. The actual rise is slightly smaller because $d^2=6.25$ Å$^2$ lies below the value $R^2-r^2=8.25$ Å$^2$ at which the disc is largest. The disc therefore shrinks as the atom moves inwards. In this geometry the ratio of the sensitivities to radius and distance is $2\times2.0\times2.4/3.84=2.5$, so a given small change in the assumed radius matters more than the same change in distance.

A larger sphere with $r=5.0$ Å at $d=1.0$ Å satisfies $d\le r-R=1.5$ Å. It encloses the whole probe, and $B=100$ %. This case completes the geometry; it is not a realistic atom.

### More than one atom

A ligand has several atoms, and its buried volume is that of the region covered by at least one of them. For two atoms with common volumes $V_1$ and $V_2$,

$$V_{\rm union}=V_1+V_2-V_{12}, \tag{42}$$

where $V_{12}$ is the volume inside the probe that both atoms cover. It is subtracted because the sum counts it twice. Single-atom percentages may be added if $V_{12}=0$; an overlap of the atoms outside the probe does no harm.

Place two atoms with $r=2.0$ Å at $d=2.5$ Å. The sum of their single values is 28.338 %. If they are seen from the metal at an angle of 180°, their centres are 5.0 Å apart, more than $2r=4.0$ Å. They do not overlap, and point counting gives 28.34 % for the union. At 60° the centres are 2.5 Å apart, and the union is 24.93 %. The sum then overstates the buried volume by about 3.4 percentage points.

### What the number leaves out

The percent buried volume measures occupied space. It contains no energies, so it does not say how much a ligand resists being pushed aside, and it refers to one fixed geometry of a flexible molecule. It also compresses the arrangement into a single number. A contained atom has the same $B$ at every distance up to $|m|$, and a single atom has the same $B$ in every direction, although a partner approaching from one side may meet it and a partner from the other side may not. A comparison of precursors by $B$ is thus a comparison of crowding within the chosen probe, and conclusions about reactivity need further evidence. The complete numerical values are given in the numerical output.

## Values computed for the example and the checks

```
Probe radius R: 3.5 angstrom
Atomic radius r: 2.0 angstrom
Probe volume: 179.594 angstrom^3
Containment limit |R-r|: 1.5 angstrom
Outer contact R+r: 5.5 angstrom
separated: r = 2.0 angstrom, d = 6.0 angstrom
  B formula: 0.000 %, point count: 0.00 %
partial: r = 2.0 angstrom, d = 2.5 angstrom
  B formula: 14.169 %, point count: 14.17 %
atom inside probe: r = 2.0 angstrom, d = 1.0 angstrom
  B formula: 18.659 %, point count: 18.66 %
probe inside atom: r = 5.0 angstrom, d = 1.0 angstrom
  B formula: 100.000 %, point count: 100.00 %
Partial case, plane position x0: 2.900 angstrom
Partial case, atom cap height: 2.400 angstrom
Partial case, probe cap height: 0.600 angstrom
Partial case, atom cap volume: 21.715 angstrom^3
Partial case, probe cap volume: 3.732 angstrom^3
Partial case, common volume: 25.447 angstrom^3
Same common volume: 171.72 bohr^3
Partial case, disc radius squared: 3.840 angstrom^2
Partial case, slope dB/dd: -6.717 % per angstrom
Slope by finite difference: -6.717 % per angstrom
B at d = 2.4 angstrom: 14.832 %
Linear estimate there: 14.841 %
Outer contact coefficient: 2.226 % per angstrom^2
Containment coefficient: 8.163 % per angstrom^2
Equal radii r = R, slope at d = 0: -21.429 % per angstrom
Lens formula misused at d = 6.0 angstrom: 0.579 %
Lens formula misused at d = 1.0 angstrom: 15.497 %
Two atoms, sum of single values: 28.338 %
Atom separation at 60 degrees: 2.50 angstrom
Union at 60 degrees, point count: 24.93 %
Atom separation at 180 degrees: 5.00 angstrom
Union at 180 degrees, point count: 28.34 %
Random geometries separated: 233 (count)
Random geometries partial: 254 (count)
Random geometries contained: 113 (count)
Largest formula-shell difference: 8.5e-14 %
```
